# Light and heavy holes along [001] at large wave vector: a numerical check

```python
# Result under test: in the six-band valence model with k along [001] and
# gamma2 > 0, the light-hole (LH) band becomes parallel to the heavy-hole (HH)
# band at large k, displaced by 2*Delta/3 (Delta = split-off energy).
# Hole energies are positive downward from the valence top, in meV; k in 1/nm.
# t = hbar^2 k^2 / 2 m0, q = 2*gamma2*t, separation S = E_LH - E_HH.
# Reference side: diagonalization of the matrix built from orbitals X, Y, Z,
# spin, and the operator L.S. Other side: the closed formulas.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e3 * 1e18  # meV nm^2
HBAR_MEV_S = const.hbar / const.e * 1e3

# Orbital angular momentum in the X, Y, Z basis and spin one half
L = np.zeros((3, 3, 3), complex)
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L[a, b, c] = -1j
    L[a, c, b] = 1j
SPIN = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                       [[1, 0], [0, -1]]], complex)
LS = sum(np.kron(L[i], SPIN[i]) for i in range(3))


def hamiltonian(kvec, g1, g2, g3, delta):
    kvec = np.asarray(kvec, float)
    k2 = kvec @ kvec
    orb = 6 * g3 * np.outer(kvec, kvec)
    for i in range(3):
        orb[i, i] = (g1 - 2 * g2) * k2 + 6 * g2 * kvec[i]**2
    return np.kron(HB * orb, np.eye(2)) + delta / 3 * (np.eye(6) - 2 * LS)


def levels(kvec, pars):
    e = np.linalg.eigvalsh(hamiltonian(kvec, *pars))
    return e.reshape(3, 2).mean(axis=1)  # one value per Kramers pair


def separation(k, pars, direction=(0, 0, 1)):
    d = np.array(direction, float)
    e = levels(k * d / np.linalg.norm(d), pars)
    return e[1] - e[0]


def root(q, delta):
    return np.sqrt(9 * q**2 - 2 * q * delta + delta**2)


def sep_formula(q, delta):
    return 4 * q * delta / (3 * q + delta + root(q, delta))


def z_weight(k, pars):
    vec = np.linalg.eigh(hamiltonian((0, 0, k), *pars))[1]
    return np.sum(abs(vec[4:6, 2:4])**2) / 2  # Z share of the LH pair


# Spin-orbit term alone: four states at 0, two at Delta
assert np.allclose(levels((0, 0, 0), (4, 1, 1, 60.0)), [0, 0, 60.0], atol=1e-9)

# Closed band formulas against diagonalization for varied parameters
rng = np.random.default_rng(3)
for _ in range(40):
    g2 = rng.uniform(0.1, 4)
    p = (2 * g2 + rng.uniform(0.5, 5), g2, rng.uniform(0.1, 4),
         rng.uniform(10, 400))
    k = rng.uniform(0.05, 5)
    t = HB * k**2
    q = 2 * g2 * t
    mid, r = p[0] * t + (q + p[3]) / 2, root(q, p[3])
    expected = [p[0] * t - q, mid - r / 2, mid + r / 2]
    assert np.allclose(levels((0, 0, k), p), expected, rtol=1e-9, atol=1e-8)
    assert abs(separation(k, p) - sep_formula(q, p[3])) < 1e-7

# Example: round parameters, roughly in the regime of silicon
G1, G2, G3, DELTA = 4.3, 0.35, 1.4, 45.0
PARS = (G1, G2, G3, DELTA)
LIMIT = 2 * DELTA / 3


def k_of_q(q):
    return np.sqrt(q / (2 * G2 * HB))


# Limit, approach from below, first correction and loss of Z character
grid = np.linspace(0.02, 12, 300)
seps = np.array([separation(k, PARS) for k in grid])
assert np.all(np.diff(seps) > 0) and np.all(seps < LIMIT)
q_far = 50 * DELTA
k_far = k_of_q(q_far)
missing = LIMIT - separation(k_far, PARS)
# next orders are smaller by about Delta/q = 0.02 times a factor below 1
assert abs(missing / (2 * DELTA**2 / (27 * q_far)) - 1) < 0.005
assert abs(z_weight(k_far, PARS) / (2 * DELTA**2 / (81 * q_far**2)) - 1) < 0.01
assert abs(z_weight(0.005, PARS) - 2 / 3) < 1e-3

# Small-k law S = 2q and the two light-hole masses
k_small = 0.01
assert abs(separation(k_small, PARS) / (4 * G2 * HB * k_small**2) - 1) < 1e-3


def lh_curvature(k, h):
    e = [levels((0, 0, x), PARS)[1] for x in (k - h, k, k + h)]
    return (e[0] - 2 * e[1] + e[2]) / h**2 / (2 * HB)


curv_zero, curv_far = lh_curvature(0.0, 0.01), lh_curvature(20.0, 0.5)
# at k = 0 the middle pair is LH on both sides, since S = 2q > 0
assert abs(curv_zero / (G1 + 2 * G2) - 1) < 1e-3
assert abs(curv_far / (G1 - 2 * G2) - 1) < 1e-3

# Slopes: finite differences of the diagonalized bands against the formula
K = 2.0
T, Q = HB * K**2, 2 * G2 * HB * K**2
h = 1e-3
slope = (levels((0, 0, K + h), PARS) - levels((0, 0, K - h), PARS)) / (2 * h)
slope_diff = (3 - (9 * Q - DELTA) / root(Q, DELTA)) / 2 * 2 * Q / K
assert abs((slope[1] - slope[0]) / slope_diff - 1) < 1e-4
velocity = slope / HBAR_MEV_S * 1e-7  # nm/s to cm/s

# Wave vector at which a given fraction of the limit is reached
k_reach = {}
for f in (0.5, 0.95):
    k_reach[f] = brentq(lambda x: separation(x, PARS) - f * LIMIT, 0.01, 20)
    assert abs(k_reach[f] / k_of_q(DELTA * f * (3 - 2 * f) / (9 * (1 - f)))
               - 1) < 1e-7

# Conditions: sign of gamma2, and direction of k
neg = (G1, -G2, G3, DELTA)
e1, e2 = levels((0, 0, 20), neg), levels((0, 0, 40), neg)
assert abs(e2[2] - e2[1] - LIMIT) < 0.05   # split-off runs parallel instead
assert (e2[1] - e2[0]) / (e1[1] - e1[0]) > 3.9  # heavy hole moves away
sep111 = separation(40, PARS, (1, 1, 1))
assert abs(sep111 - LIMIT) < 0.05
growth110 = separation(20, PARS, (1, 1, 0)) / separation(10, PARS, (1, 1, 0))
assert abs(growth110 - 4) < 0.04


# Remote conduction triplet: its two states that couple to X and Y on [001]
# are kept explicitly; the band-edge k^2 terms of the valence band are kept.
# The triplet's own spin-orbit splitting is left out. In silicon it lowers the
# LH-HH separation further, so this estimate understates the reduction there.
def with_remote(k, gap):
    t = HB * k**2
    c = G1 - 2 * G2 + 1
    big = np.zeros((10, 10), complex)
    big[:6, :6] = hamiltonian((0, 0, k), *PARS)
    big[:4, :4] -= c * t * np.eye(4)
    big[6:, 6:] = (-gap - t) * np.eye(4)
    swap = np.kron([[0, 1], [1, 0]], np.eye(2)) * np.sqrt(c * gap * t)
    big[:4, 6:] = swap
    big[6:, :4] = swap.conj().T
    return np.linalg.eigvalsh(big).reshape(5, 2).mean(axis=1)[2:]


far_gap = with_remote(K, 1e8)
assert np.allclose(far_gap, levels((0, 0, K), PARS), rtol=1e-4)
GAP = 3400.0
remote = with_remote(K, GAP)
plain = levels((0, 0, K), PARS)

angles = (1, 5)
tilted = [separation(K, PARS, (np.sin(np.radians(a)), 0, np.cos(np.radians(a))))
          for a in angles]
TEMP, TAU, LATTICE = 300.0, 20e-15, 0.543
kT = const.k * TEMP / const.e * 1e3
k_thermal = np.sqrt(kT / ((G1 - 2 * G2) * HB))

print("INPUTS (round model values, roughly silicon-like)")
print(f"gamma1, gamma2, gamma3 = {G1}, {G2}, {G3} (no unit)")
print(f"split-off energy Delta = {DELTA:.1f} meV")
print(f"hbar^2/(2 m0) = {HB:.3f} meV nm^2")
print(f"limit 2 Delta/3 = {LIMIT:.2f} meV = {LIMIT/1e3:.4f} eV")
print("BANDS ON [001], hole energy, by diagonalization")
print("k (1/nm) | q/Delta | HH | LH | SO | LH-HH (meV) | Z weight of LH")
for k in (0.25, 0.5, 1.0, 2.0):
    e = levels((0, 0, k), PARS)
    print(f"{k:5.2f} | {2*G2*HB*k*k/DELTA:6.3f} | {e[0]:7.2f} | {e[1]:7.2f} | "
          f"{e[2]:7.2f} | {e[1]-e[0]:6.2f} | {z_weight(k, PARS):.4f}")
print("DETAILS AT k = 2 1/nm")
print(f"t = {T:.2f} meV, P = {G1*T:.2f} meV, q = {Q:.2f} meV")
print(f"R = {root(Q, DELTA):.2f} meV")
print(f"separation from closed formula = {sep_formula(Q, DELTA):.2f} meV")
print(f"first correction 2 Delta^2/(27 q) = {2*DELTA**2/(27*Q):.2f} meV")
print(f"limit minus first correction = {LIMIT-2*DELTA**2/(27*Q):.2f} meV")
print(f"HH velocity = {velocity[0]:.3e} cm/s")
print(f"LH velocity = {velocity[1]:.3e} cm/s")
print(f"LH/HH velocity ratio = {velocity[1]/velocity[0]:.4f}")
print("APPROACH TO THE LIMIT")
for f, k in k_reach.items():
    print(f"{100*f:.0f} % of limit at k = {k:.3f} 1/nm, "
          f"q/Delta = {2*G2*HB*k*k/DELTA:.3f}")
print(f"LH mass near k = 0: {1/curv_zero:.4f} m0")
print(f"LH mass at k = 20 1/nm (model only): {1/curv_far:.4f} m0")
print(f"HH mass: {1/(G1-2*G2):.4f} m0")
print("OTHER DIRECTIONS (mathematical limit of the model)")
print(f"[111], k = 40 1/nm: separation = {sep111:.2f} meV")
print(f"[110], k from 10 to 20 1/nm: separation grows by {growth110:.3f} times")
print("NEGLECTED EFFECTS AT k = 2 1/nm")
print(f"k / (2 pi/a), rough a = {LATTICE} nm: {K*LATTICE/(2*np.pi):.3f}")
print(f"remote triplet, rough gap = {GAP/1e3:.1f} eV")
print(f"HH energy without, with remote = {plain[0]:.1f}, {remote[0]:.1f} meV")
print(f"LH-HH without, with remote = {plain[1]-plain[0]:.2f}, "
      f"{remote[1]-remote[0]:.2f} meV")
for a, s in zip(angles, tilted):
    print(f"LH-HH with k tilted {a} deg to [100] = {s:.2f} meV")
print(f"broadening hbar/tau, assumed tau = {TAU*1e15:.0f} fs: "
      f"{HBAR_MEV_S/TAU:.1f} meV")
print(f"kT at {TEMP:.0f} K = {kT:.2f} meV")
print(f"Boltzmann factor of HH state = {np.exp(-plain[0]/kT):.1e}")
print(f"k where HH energy equals kT = {k_thermal:.3f} 1/nm")
print(f"LH-HH at that k = {separation(k_thermal, PARS):.2f} meV")
print("done: every assertion held")
```

Output:

```
INPUTS (round model values, roughly silicon-like)
gamma1, gamma2, gamma3 = 4.3, 0.35, 1.4 (no unit)
split-off energy Delta = 45.0 meV
hbar^2/(2 m0) = 38.100 meV nm^2
limit 2 Delta/3 = 30.00 meV = 0.0300 eV
BANDS ON [001], hole energy, by diagonalization
k (1/nm) | q/Delta | HH | LH | SO | LH-HH (meV) | Z weight of LH
 0.25 |  0.037 |    8.57 |   11.78 |   55.37 |   3.21 | 0.6147
 0.50 |  0.148 |   34.29 |   45.43 |   88.15 |  11.14 | 0.4415
 1.00 |  0.593 |  137.16 |  160.85 |  238.48 |  23.69 | 0.0813
 2.00 |  2.371 |  548.64 |  577.17 |  885.14 |  28.53 | 0.0048
DETAILS AT k = 2 1/nm
t = 152.40 meV, P = 655.32 meV, q = 106.68 meV
R = 307.97 meV
separation from closed formula = 28.53 meV
first correction 2 Delta^2/(27 q) = 1.41 meV
limit minus first correction = 28.59 meV
HH velocity = 8.335e+07 cm/s
LH velocity = 8.358e+07 cm/s
LH/HH velocity ratio = 1.0028
APPROACH TO THE LIMIT
50 % of limit at k = 0.612 1/nm, q/Delta = 0.222
95 % of limit at k = 1.979 1/nm, q/Delta = 2.322
LH mass near k = 0: 0.2000 m0
LH mass at k = 20 1/nm (model only): 0.2778 m0
HH mass: 0.2778 m0
OTHER DIRECTIONS (mathematical limit of the model)
[111], k = 40 1/nm: separation = 30.00 meV
[110], k from 10 to 20 1/nm: separation grows by 4.000 times
NEGLECTED EFFECTS AT k = 2 1/nm
k / (2 pi/a), rough a = 0.543 nm: 0.173
remote triplet, rough gap = 3.4 eV
HH energy without, with remote = 548.6, 444.0 meV
LH-HH without, with remote = 28.53, 25.18 meV
LH-HH with k tilted 1 deg to [100] = 28.58 meV
LH-HH with k tilted 5 deg to [100] = 43.58 meV
broadening hbar/tau, assumed tau = 20 fs: 32.9 meV
kT at 300 K = 25.85 meV
Boltzmann factor of HH state = 6.1e-10
k where HH energy equals kT = 0.434 1/nm
LH-HH at that k = 8.83 meV
done: every assertion held
```
